**Area rule for coexisting current domains in an S-shaped conductor**

A plane wall between a cold, low-current state $T_1$ and a hot, high-current state $T_3$ is at rest only at the field $E$ where $\int_{T_1}^{T_3}\kappa\,[\sigma E^2-G(T-T_0)]\,dT=0$. Here $\sigma$ and $\kappa$ are the electrical and thermal conductivities, $G$ is the heat loss per volume and kelvin, and $T_0$ is the ambient temperature. The program asserts that this integral rises through a single zero on a scan between the holding and threshold fields. It also asserts that a finite-volume wall solved at fixed current has the same field within a relative $10^{-4}$; both give 132.821 mV. Further assertions cover the tail length, the peak heat flux, the wall velocity, the lever rule with a series resistor, and the voltage excess of two cylindrical filaments. The plain equal-area rule in the current–field plane gives 150.48 mV, and the rule without the weight $\kappa$ gives 134.84 mV. All parameters are round model values, not data for a named material.

## Verification by program

```python
# Coexistence of high- and low-current domains in an S-shaped conductor.
# Result under test: a plane wall between the cold state T1 and the hot
# state T3 is at rest only at the field E where
#     Phi(E) = integral_{T1}^{T3} kappa(T) [sigma(T) E^2 - G (T - T0)] dT = 0.
# sigma: electrical conductivity, kappa: thermal conductivity,
# G: heat loss per volume and kelvin, T0: ambient temperature.
# Scaled variables: q = E^2/G (K m/S), length unit sqrt(kappa0/G),
# time unit C/G, k = kappa/kappa0; temperatures stay in kelvin.
import numpy as np
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

thickness = 100e-9        # m
loss_area = 1.0e6         # W/(m^2 K), both faces together
kappa0 = 0.9              # W/(m K)
kappa_slope = 0.005       # 1/K
heat_capacity = 2.0e6     # J/(m^3 K)
T0, T_mid, T_width = 300.0, 400.0, 10.0   # K
sigma_low, sigma_high = 100.0, 1000.0     # S/m
G = loss_area / thickness
length_unit = np.sqrt(kappa0 / G)
time_unit = heat_capacity / G
speed_unit = length_unit / time_unit


def sigma(T):
    return sigma_low + (sigma_high - sigma_low) * expit((T - T_mid) / T_width)


def dsigma(T):
    p = expit((T - T_mid) / T_width)
    return (sigma_high - sigma_low) * p * (1 - p) / T_width


def k(T):
    return 1 + kappa_slope * (T - T0)


def theta(T):             # integral of k from T0 to T
    return (T - T0) + 0.5 * kappa_slope * (T - T0)**2


def q_uniform(T):
    return (T - T0) / sigma(T)


def source(T, q):
    return sigma(T) * q - (T - T0)


def field(q):
    return np.sqrt(G * q)


def volt(q):
    return field(q) * thickness


# Turning points of the local characteristic
opts = {"xatol": 1e-9}
T_th = minimize_scalar(lambda T: -q_uniform(T), bounds=(301, 400),
                       method="bounded", options=opts).x
T_hold = minimize_scalar(q_uniform, bounds=(400, 500),
                         method="bounded", options=opts).x
q_th, q_hold = q_uniform(T_th), q_uniform(T_hold)


def states(q):
    g = lambda T: q_uniform(T) - q
    return (brentq(g, T0, T_th, xtol=1e-11),
            brentq(g, T_th, T_hold, xtol=1e-11),
            brentq(g, T_hold, T0 + q * sigma_high + 1, xtol=1e-11))


def area(q, weight=k):
    a, _, b = states(q)
    return quad(lambda T: weight(T) * source(T, q), a, b,
                epsabs=1e-8, epsrel=1e-10, limit=200)[0]


def plain_area(q):        # integral of (E - E_s) dj in the current-field plane
    a, _, b = states(q)

    def integrand(T):
        dj = (dsigma(T) * (T - T0) + sigma(T)) / (2 * np.sqrt(sigma(T) * (T - T0)))
        return (np.sqrt(q) - np.sqrt(q_uniform(T))) * dj
    return quad(integrand, a, b, limit=200)[0]


# S shape: current rises with T; field falls only on the middle branch,
# and that is where a uniform state is unstable at fixed voltage.
Tg = np.linspace(301, 700, 4001)
jg = sigma(Tg) * np.sqrt(q_uniform(Tg))
assert np.all(np.diff(jg) > 0)
slope = np.gradient(np.sqrt(q_uniform(Tg)), Tg)
away = (abs(Tg - T_th) > 0.5) & (abs(Tg - T_hold) > 0.5)
middle = (Tg > T_th) & (Tg < T_hold)
growth = (source(Tg + 1e-3, q_uniform(Tg)) - source(Tg - 1e-3, q_uniform(Tg))) / 2e-3
assert np.all((slope < 0)[away] == middle[away])
assert np.all((growth > 0)[away] == middle[away])

# Area rule: one root, monotone function, derivative
q_lo, q_hi = q_hold * (1 + 1e-5), q_th * (1 - 1e-5)
scan = np.array([area(q) for q in np.linspace(q_lo, q_hi, 40)])
assert scan[0] < 0 < scan[-1] and np.all(np.diff(scan) > 0)
q_co = brentq(area, q_lo, q_hi, xtol=1e-13)
T1, T2, T3 = states(q_co)
area_slope = quad(lambda T: k(T) * sigma(T), T1, T3, limit=200)[0]
dq = 1e-4 * q_co
fd_slope = (area(q_co + dq) - area(q_co - dq)) / (2 * dq)
assert abs(fd_slope / area_slope - 1) < 1e-4
q_plain = brentq(plain_area, q_lo, q_hi)
q_unweighted = brentq(lambda q: area(q, lambda T: 1.0), q_lo, q_hi)

# Heat flux through the wall as a function of T
Tf = np.linspace(T1, T3, 20001)
potential = -cumulative_trapezoid(k(Tf) * source(Tf, q_co), Tf, initial=0)
assert potential[100:-100].min() > 0
flux = np.sqrt(2 * np.maximum(potential, 0))
drag = trapezoid(flux, Tf)
tension = trapezoid(k(Tf) * flux, Tf)


def steady_wall(power, length, cells, start):
    """Finite-volume steady state at fixed current; power 0 plane, 1 radial.
    Starts away from coexistence; the field is an unknown of the solve."""
    h = length / cells
    r = (np.arange(cells) + 0.5) * h
    vol = r**power
    face = (np.arange(1, cells) * h)**power
    lap = np.diag(face / (vol[:-1] * h * h), 1) + np.diag(face / (vol[1:] * h * h), -1)
    lap -= np.diag(lap.sum(axis=1))
    q = 0.25
    cold, _, hot = states(q)
    T = 0.5 * (hot + cold) - 0.5 * (hot - cold) * np.tanh(r - start)
    current = np.sqrt(q) * (vol @ sigma(T))
    dt = 0.02
    diag = np.arange(cells)
    for _ in range(80):
        J = np.zeros((cells + 1, cells + 1))
        J[:cells, :cells] = lap * k(T)
        J[diag, diag] += dsigma(T) * q - 1 - 1 / dt
        J[:cells, cells] = sigma(T)
        J[cells, :cells] = np.sqrt(q) * vol * dsigma(T) / current
        J[cells, cells] = (vol @ sigma(T)) / (2 * np.sqrt(q) * current)
        miss = np.sqrt(q) * (vol @ sigma(T)) / current - 1
        rhs = -np.append(lap @ theta(T) + source(T, q), miss)
        step = np.linalg.solve(J, rhs)
        T = T + step[:cells]
        q = q + step[cells]
        dt *= 1.2
    assert np.max(abs(lap @ theta(T) + source(T, q))) < 1e-6
    return r, T, q


def position(x, T, level=T_mid):
    return np.interp(-level, -T, x)


# Plane wall from the discretized equation; the strip is long enough for
# both exponential tails to die out before the edges.
strip, cells = 30.0, 750
h = strip / cells
x, T_wall, q_wall = steady_wall(0, strip, cells, 12.0)
wall_error = abs(np.sqrt(q_wall / q_co) - 1)
assert wall_error < 1e-4
hot_edge, cold_edge = abs(T_wall[0] - T3), abs(T_wall[-1] - T1)
assert hot_edge < 0.05, hot_edge
assert cold_edge < 0.05, cold_edge
tail_law = np.sqrt(k(T3) / (1 - dsigma(T3) * q_co))
deficit = states(q_wall)[2] - np.interp([5.0, 8.0], x, T_wall)
tail_num = 3.0 / np.log(deficit[1] / deficit[0])
assert abs(tail_num / tail_law - 1) < 0.02
peak_num = np.max(abs(np.diff(theta(T_wall)))) / h
assert abs(peak_num / flux.max() - 1) < 5e-3
assert abs(np.sqrt(q_plain / q_wall) - 1) > 0.01
assert abs(np.sqrt(q_unweighted / q_wall) - 1) > 0.005
width = (position(x, T_wall, T1 + 0.1 * (T3 - T1))
         - position(x, T_wall, T1 + 0.9 * (T3 - T1)))


def rate(T, q):
    inner = np.diff(theta(T))
    return np.diff(np.concatenate(([0.0], inner, [0.0]))) / h**2 + source(T, q)


def moving_wall(field_ratio):
    q = q_co * field_ratio**2
    sol = solve_ivp(lambda t, T: rate(T, q), (0, 14), T_wall, method="LSODA",
                    t_eval=[8, 14], rtol=1e-7, atol=1e-6, lband=1, uband=1)
    assert sol.success
    a, b = sol.y[:, 0], sol.y[:, 1]
    speed = (position(x, b) - position(x, a)) / 6
    friction = np.sum(np.diff(theta(b)) * np.diff(b)) / h
    return speed, area(q) / friction


c_up, _ = moving_wall(1.01)
c_down, _ = moving_wall(0.99)
c_far, c_far_identity = moving_wall(1.05)
assert c_up > 0 > c_down
c_linear = 0.02 * q_co * area_slope / drag
c_mean = 0.5 * (c_up - c_down)
assert abs(c_mean / c_linear - 1) < 0.02
assert abs(c_far / c_far_identity - 1) < 0.01

# Strip with series resistor: wall position chosen by the load
supply, load, depth = 0.26, 20.0, 1e-6      # V, ohm, m
strip_m = strip * length_unit


def run_loaded(shift):
    T = np.interp(x - shift, x, T_wall)
    dt = 0.02
    start = position(x, T) / strip
    for _ in range(6000):
        sheet = depth * np.sum(sigma(T)) * h * length_unit
        E = supply / (thickness + load * sheet)
        q = E**2 / G
        kt = k(T)
        ab = np.zeros((3, cells))
        ab[0, 1:] = -dt * kt[1:] / h**2
        ab[2, :-1] = -dt * kt[:-1] / h**2
        neighbours = np.full(cells, 2.0)
        neighbours[[0, -1]] = 1.0
        ab[1] = 1 + dt * neighbours * kt / h**2
        T = T + solve_banded((1, 1), ab, dt * rate(T, q))
    return start, position(x, T) / strip, E


j1, j3 = sigma(T1) * field(q_co), sigma(T3) * field(q_co)
current = (supply - volt(q_co)) / load
mean_j = current / (strip_m * depth)
lever = (mean_j - j1) / (j3 - j1)
loaded = [run_loaded(-2.0), run_loaded(1.0)]
for start, final, E in loaded:
    assert abs(E / field(q_co) - 1) < 1e-3
    assert abs(final - lever) < 0.01
assert abs(loaded[0][1] - loaded[1][1]) < 1e-3

# Cylindrical filaments: voltage excess over the plane wall
filaments = []
for length, n, start, tol in ((20.0, 400, 8.0, 0.2), (32.0, 640, 17.0, 0.1)):
    r, T, q = steady_wall(1, length, n, start)
    radius = position(r, T)
    excess = volt(q) - volt(q_co)
    law = volt(q_co) * tension / (2 * q_co * area_slope * radius)
    assert abs(excess / law - 1) < tol
    filaments.append((radius * length_unit, excess, law))

kA = 1e-7                 # A/m^2 to kA/cm^2
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"heat-loss coefficient, both faces: {loss_area:.1e} W/(m^2 K)")
print(f"volume loss coefficient G: {G:.1e} W/(m^3 K)")
print(f"thermal conductivity at T0: {kappa0:.2f} W/(m K)")
print(f"relative slope of thermal conductivity: {kappa_slope:.3f} 1/K")
print(f"heat capacity: {heat_capacity:.1e} J/(m^3 K)")
print(f"ambient, midpoint, width of transition: {T0:.0f}, {T_mid:.0f}, {T_width:.0f} K")
print(f"low and high conductivity: {sigma_low:.0f}, {sigma_high:.0f} S/m")
print(f"lateral length unit: {length_unit*1e9:.1f} nm")
print(f"thermal time C/G: {time_unit*1e9:.1f} ns")
print(f"vertical variation G d^2/(8 kappa0): {G*thickness**2/(8*kappa0):.4f} (no unit)")
print(f"turning temperature at threshold: {T_th:.2f} K")
print(f"turning temperature at holding: {T_hold:.2f} K")
print(f"holding voltage: {volt(q_hold)*1e3:.2f} mV")
print(f"threshold voltage: {volt(q_th)*1e3:.2f} mV")
print(f"coexistence voltage, area rule: {volt(q_co)*1e3:.3f} mV")
print(f"coexistence field: {field(q_co)*1e-6:.4f} V/um")
print(f"coexistence voltage, discretized wall: {volt(q_wall)*1e3:.3f} mV")
print(f"relative difference of these two: {wall_error:.1e} (no unit)")
print(f"plain current-field area rule: {volt(q_plain)*1e3:.2f} mV")
print(f"area rule without kappa weight: {volt(q_unweighted)*1e3:.2f} mV")
print(f"states T1, T2, T3: {T1:.2f}, {T2:.2f}, {T3:.2f} K")
print(f"edge deviation from T3 and from T1: {hot_edge:.4f}, {cold_edge:.4f} K")
print(f"cold current density: {j1*kA:.2f} kA/cm^2")
print(f"hot current density: {j3*kA:.2f} kA/cm^2")
print(f"wall width, 10-90 % of temperature step: {width*length_unit*1e9:.0f} nm")
print(f"hot tail length, formula: {tail_law*length_unit*1e9:.1f} nm")
print(f"hot tail length, discretized wall: {tail_num*length_unit*1e9:.1f} nm")
flux_unit = kappa0 / length_unit
print(f"peak heat flux, formula: {flux.max()*flux_unit*1e-6:.2f} MW/m^2")
print(f"peak heat flux, discretized wall: {peak_num*flux_unit*1e-6:.2f} MW/m^2")
print(f"wall speed at +1 % voltage: {c_up*speed_unit*1e3:.2f} mm/s")
print(f"wall speed at -1 % voltage: {c_down*speed_unit*1e3:.2f} mm/s")
print(f"half difference of these speeds: {c_mean*speed_unit*1e3:.2f} mm/s")
print(f"linear law for 1 %: {c_linear*speed_unit*1e3:.2f} mm/s")
print(f"wall speed at +5 % voltage: {c_far*speed_unit*1e3:.1f} mm/s")
print(f"integral identity at +5 %: {c_far_identity*speed_unit*1e3:.1f} mm/s")
print(f"supply voltage: {supply*1e3:.0f} mV")
print(f"load resistance: {load:.0f} ohm")
print(f"strip width and depth: {strip_m*1e6:.2f}, {depth*1e6:.2f} um")
print(f"current at coexistence: {current*1e3:.3f} mA")
print(f"mean current density: {mean_j*kA:.2f} kA/cm^2")
print(f"hot fraction, lever rule: {lever:.4f} (no unit)")
for i, (start, final, E) in enumerate(loaded, 1):
    print(f"loaded run {i}, hot fraction start, end: {start:.4f}, {final:.4f} (no unit)")
    print(f"loaded run {i}, final voltage: {E*thickness*1e3:.3f} mV")
for i, (radius, excess, law) in enumerate(filaments, 1):
    print(f"filament {i} radius: {radius*1e6:.3f} um")
    print(f"filament {i} voltage excess, computed: {excess*1e3:.3f} mV")
    print(f"filament {i} voltage excess, 1/R law: {law*1e3:.3f} mV")
print("every check passed")
```

Running it gives:

```
film thickness: 100 nm
heat-loss coefficient, both faces: 1.0e+06 W/(m^2 K)
volume loss coefficient G: 1.0e+13 W/(m^3 K)
thermal conductivity at T0: 0.90 W/(m K)
relative slope of thermal conductivity: 0.005 1/K
heat capacity: 2.0e+06 J/(m^3 K)
ambient, midpoint, width of transition: 300, 400, 10 K
low and high conductivity: 100, 1000 S/m
lateral length unit: 300.0 nm
thermal time C/G: 200.0 ns
vertical variation G d^2/(8 kappa0): 0.0139 (no unit)
turning temperature at threshold: 362.02 K
turning temperature at holding: 422.98 K
holding voltage: 115.75 mV
threshold voltage: 227.59 mV
coexistence voltage, area rule: 132.821 mV
coexistence field: 1.3282 V/um
coexistence voltage, discretized wall: 132.821 mV
relative difference of these two: 7.5e-11 (no unit)
plain current-field area rule: 150.48 mV
area rule without kappa weight: 134.84 mV
states T1, T2, T3: 317.68, 401.00, 476.34 K
edge deviation from T3 and from T1: 0.0020, 0.0002 K
cold current density: 13.31 kA/cm^2
hot current density: 132.76 kA/cm^2
wall width, 10-90 % of temperature step: 1221 nm
hot tail length, formula: 413.1 nm
hot tail length, discretized wall: 413.2 nm
peak heat flux, formula: 233.88 MW/m^2
peak heat flux, discretized wall: 233.90 MW/m^2
wall speed at +1 % voltage: 101.19 mm/s
wall speed at -1 % voltage: -105.35 mm/s
half difference of these speeds: 103.27 mm/s
linear law for 1 %: 103.18 mm/s
wall speed at +5 % voltage: 473.4 mm/s
integral identity at +5 %: 473.4 mm/s
supply voltage: 260 mV
load resistance: 20 ohm
strip width and depth: 9.00, 1.00 um
current at coexistence: 6.359 mA
mean current density: 70.65 kA/cm^2
hot fraction, lever rule: 0.4800 (no unit)
loaded run 1, hot fraction start, end: 0.4458, 0.4804 (no unit)
loaded run 1, final voltage: 132.821 mV
loaded run 2, hot fraction start, end: 0.5458, 0.4804 (no unit)
loaded run 2, final voltage: 132.821 mV
filament 1 radius: 2.823 um
filament 1 voltage excess, computed: 3.292 mV
filament 1 voltage excess, 1/R law: 3.071 mV
filament 2 radius: 5.813 um
filament 2 voltage excess, computed: 1.538 mV
filament 2 voltage excess, 1/R law: 1.491 mV
every check passed
```
